# Predicting how the [111] phonons of niobium respond to a change

Shift one lattice plane rigidly by a small $u$ along its normal and hold the other planes fixed. Each atom on the $n$-th plane away then feels a force $F_n=k_n u$. The $k_n$ are the interplanar force constants, and a positive $k_n$ pulls plane $n$ after the shifted plane.

This guide builds the dispersion from the $k_n$, then changes one thing at a time. Answer each **Predict** before reading on.

## From forces to the branch

The premises are harmonic forces, a crystal at zero stress and one atom per primitive cell. Let $\Phi_{ij}(\mathbf l)$ be the second derivative of the energy with respect to component $i$ of the displacement of the atom at the origin and component $j$ of that at $\mathbf l$. Let $\mathbf e$ be the unit vector along [111]. A force is minus $\Phi$ times a displacement, so summing over the shifted plane and using translation and inversion symmetry gives

$$k_n=-\sum_{\mathbf l\,\in\,\text{plane }n}\mathbf e\cdot\Phi(\mathbf l)\,\mathbf e ,\qquad k_{-n}=k_n .$$

The summed matrix commutes with the threefold rotation about [111]. The axis is therefore an eigenvector, and longitudinal motion stays longitudinal.

A uniform shift of the crystal produces no force, so $k_0=-\sum_{n\neq0}k_n$. The equation of motion is

$$M\ddot u_n=\sum_{m\neq n}k_{n-m}(u_m-u_n).$$

Insert $u_n\propto e^{i(nqd-\omega t)}$, with $d$ the plane spacing, and write $\theta=qd$:

$$M\omega^2=2\sum_{n>0}k_n(1-\cos n\theta).$$

Multiply by $\cos n\theta$ and integrate over the zone $-\pi/d<q\le\pi/d$. Orthogonality of the cosines returns the constants:

$$k_n=-\frac{Md}{2\pi}\int_{-\pi/d}^{\pi/d}\omega^2(q)\cos(nqd)\,dq ,\qquad n>0.$$

For small $\theta$, $1-\cos n\theta\to n^2\theta^2/2$. Hence $M\omega^2\to S\theta^2$ with $S=\sum_{n>0}n^2k_n$, and the sound speed is $v=d\sqrt{S/M}$.

## A niobium model

Niobium is body-centred cubic. With cubic lattice parameter $a$, the (111) planes are $d=a/(2\sqrt3)$ apart.

**Predict:** on which plane does the nearest neighbour at $\tfrac a2(1,1,1)$ lie?

Its distance along the axis is $\sqrt3a/2=3d$, so it lies on plane 3. The neighbours $\tfrac a2(-1,1,1)$, $\tfrac a2(1,-1,1)$ and $\tfrac a2(1,1,-1)$ lie on plane 1. The three second neighbours $a(1,0,0)$, $a(0,1,0)$ and $a(0,0,1)$ lie on plane 2.

The model assumes that forces end at the second neighbours. For a first neighbour at $\tfrac a2(s_1,s_2,s_3)$, symmetry gives $-\Phi_{ii}=\alpha_1$ and $-\Phi_{ij}=\beta_1s_is_j$ for $i\neq j$. For a second neighbour, the model assumes a single constant $\alpha_2$, acting along the line joining the pair. Summing over the planes,

$$k_1=3\alpha_1-2\beta_1,\qquad k_2=\alpha_2,\qquad k_3=\alpha_1+2\beta_1 .$$

Matching the long-wave dynamical matrix to elasticity, with volume $a^3/2$ per atom, gives

$$aC_{11}=2(\alpha_1+\alpha_2),\quad aC_{44}=2\alpha_1,\quad a(C_{12}+C_{44})=4\beta_1 .$$

The interplanar constants follow:

$$k_1=\tfrac a2(2C_{44}-C_{12}),\quad k_2=\tfrac a2(C_{11}-C_{44}),\quad k_3=\tfrac a2(C_{12}+2C_{44}).$$

The compiled room-temperature values listed by D. N. Blaschke are $C_{11}=$ 246.5 GPa, $C_{12}=$ 134.5 GPa and $C_{44}=$ 28.73 GPa. With an assumed $a=$ 3.3 Å and the atomic mass 92.906 amu, the model has

- $k_1=$ −12.7 N/m,
- $k_2=$ 35.9 N/m,
- $k_3=$ 31.7 N/m.

The negative $k_1$ means that plane 1 is pushed opposite to the shift.

The next table lists the weight with which each constant enters, and the model's starting values.

| Probe | $k_1$ | $k_2$ | $k_3$ | Starting value |
|---|---|---|---|---|
| $S$ (long waves) | 1 | 4 | 9 | $v=$ 4950 m/s |
| $M\omega^2$ at $\theta=\pi/2$ | 2 | 4 | 2 | $\omega/2\pi=$ 5.46 THz |
| $M\omega^2$ at $\theta=2\pi/3$ | 3 | 3 | 0 | $\omega/2\pi=$ 3.38 THz |
| $M\omega^2$ at $\theta=\pi$ | 4 | 0 | 4 | $\omega/2\pi=$ 3.53 THz |

## Change 1: a stronger third plane

Raise $k_3$ by 10 %, keeping $k_1$ and $k_2$.

**Predict:** what happens to the sound speed, to the frequency at $2\pi/3$ and to that at $\pi$? Which responds most?

**Reasoning.** At $2\pi/3$, planes three apart move in phase. Their coupling is not stretched, so this frequency stays put. The other two rise. Their relative response depends on the share of $k_3$ in the total. For long waves the share is $9k_3/S$. At $\pi$ it is $k_3/(k_1+k_3)$, which exceeds one because $k_1$ is negative while the sum is positive. The frequency at $\pi$ should respond most.

**Calculation.** The shares are 0.685 and 1.67. If a share $s$ of $M\omega^2$ grows by a fraction $x$, the frequency is multiplied by $\sqrt{1+sx}$. This gives

- sound speed: up by 3.37 %,
- $\theta=2\pi/3$: no change,
- $\theta=\pi$: up by 8.03 %.

## Change 2: a larger $C_{12}$

Restore $k_3$. Now raise $C_{12}$ by 5 % at fixed $C_{11}$, $C_{44}$, $a$ and $M$.

**Predict:** does a stiffer elastic constant raise the whole branch?

**Reasoning.** An increase $\delta C$ lowers $k_1$ by $a\,\delta C/2$ and raises $k_3$ by the same amount. Read the weights:

- Long waves weight the gain by 9 and the loss by 1, so sound speeds up.
- At $2\pi/3$ the loss counts and the gain does not, so the frequency falls.
- At $\pi$ gain and loss cancel.

**Calculation.** Inserting the constants into the weights gives

$$S=2a(C_{11}+2C_{12}+4C_{44}),$$

$$M\omega^2(2\pi/3)=\tfrac{3a}{2}(C_{11}-C_{12}+C_{44}),\qquad M\omega^2(\pi)=8aC_{44}.$$

The sound speed rises by 1.06 %, while the frequency at $2\pi/3$ falls by 2.42 %. The frequency at $\pi$ does not contain $C_{12}$ and stays the same.

## Change 3: a shorter supercell

Return to the starting constants. Suppose the forces come from a periodic cell of $N$ planes, so that every $N$-th plane is shifted together. The reading on plane $n$ is then a folded sum,

$$\tilde k_n=\sum_{m=-\infty}^{\infty}k_{n+mN},\qquad n=1,\dots,N-1 .$$

With $N=8$ the three constants arrive on separate planes. Shorten the cell to $N=4$.

**Predict:** what will planes 1 and 2 read?

Plane 1 is one step from one shifted plane and three steps from the next, so $\tilde k_1=k_1+k_3$. Plane 2 lies midway, so $\tilde k_2=2k_2$.

Build a branch from these readings by assigning each to the nearest shifted plane and splitting the midway reading equally. The effective constants are $k_1+k_3$ for one step and $k_2$ for two steps.

**Predict:** where is the new branch correct, and where is it too high or too low?

**Reasoning.** A wave with $\theta=0$, $\pi/2$ or $\pi$ repeats after four planes. For it, a coupling over three steps acts like one over a single step, and folding does no harm. Between these points the strong $k_3$ has been given the wrong range. For long waves its weight falls from 9 to 1, so the sound speed drops. At $2\pi/3$ its weight rises from 0 to 3, so the frequency climbs.

**Calculation.** Subtract the original branch from the new one:

$$M(\omega_{\rm new}^2-\omega^2)=2k_3(\cos3\theta-\cos\theta)=-4k_3\sin\theta\,\sin2\theta .$$

With $k_3>0$ this is negative for $0<\theta<\pi/2$ and positive for $\pi/2<\theta<\pi$. The sound speed is multiplied by 0.625, and the frequency at $2\pi/3$ by 1.54.

The inversion integral tells the same story. A cell of $N$ planes replaces the zone average by an average over $\theta_j=2\pi j/N$:

$$\tilde k_n=-\frac1N\sum_{j=0}^{N-1}M\omega^2(\theta_j)\cos n\theta_j .$$

**Predict:** would $N=6$ suffice for this model?

Yes. Plane 3 is then midway and reads $2k_3$. Splitting it equally restores $k_3$, while planes 1 and 2 read $k_1$ and $k_2$. The whole branch is recovered.

## Change 4: a sideways shift

Keep the starting model, but shift the plane perpendicular to [111] and read the force along the shift.

**Predict:** will the transverse branch stay below the longitudinal one?

**Reasoning.** The summed matrices are symmetric and share the threefold axis, so both sideways directions have the same constants. Applying the matrices to a sideways vector gives

$$k_1^T=3\alpha_1+\beta_1=k_1+3\beta_1,\quad k_2^T=k_2,\quad k_3^T=\alpha_1-\beta_1=k_3-3\beta_1 .$$

Strength moves from three steps to one, as it did in the folded cell. The difference must have the same shape: lower before $\pi/2$, higher after it.

**Calculation.** Replacing the transferred amount $k_3$ by $3\beta_1$ gives

$$M(\omega_T^2-\omega_L^2)=-12\beta_1\sin\theta\,\sin2\theta ,\qquad \beta_1=\tfrac a4(C_{12}+C_{44})>0 .$$

The transverse sound speed is 0.472 times the longitudinal one. At $2\pi/3$ the order is reversed, and the transverse frequency is 1.66 times the longitudinal one. At $\pi/2$ and $\pi$ the branches meet.

All four answers come from one question: which planes gain or lose coupling, and what weight $2(1-\cos n\theta)$ does the wave give them?